# Critical undersaturation for opening an etch pit at a screw dislocation

A calculation of etch rates must decide how to treat each dislocation that meets the surface: as a site where pits open at a thermally activated rate, or as one where a pit widens without a barrier. For a dislocation whose core is already a deep hollow tube, the choice depends on whether the solution is beyond a critical undersaturation. This notebook derives that threshold for a screw dislocation, starting from a hole in unstrained crystal. It concerns the opening of the core into a deep pit. On a flat face, the surface step that ends at a screw dislocation can also retreat in a spiral at any undersaturation, without nucleation; that process is not treated here.

## 1. A hole without a dislocation

Let $S$ be the activity of the dissolved material divided by its value at saturation. In an undersaturated solution $S<1$, and moving one unit from crystal to solution lowers the free energy by

$$\Delta\mu=-k_BT\ln S>0 .$$

If one unit occupies the volume $\Omega$, the gain per volume is $g=\Delta\mu/\Omega$. The surface energy $\gamma$ is taken as constant, the same for the flat surface and for upright walls. Only upright walls are allowed, as an idealization of a faceted surface that is removed layer by layer. If sloping surfaces were allowed at the same $\gamma$, a wide, shallow dimple could deepen without a barrier, so the results do not apply to a rough surface. The relations below contain no $\hbar$, electron charge or electron mass, so they keep their form in atomic units; $k_B$ is written explicitly.

Open a round hole of radius $r$ and depth $h$ from a flat surface. The lost top disc and the exposed floor both have area $\pi r^2$, so their surface energies cancel. The new wall, of area $2\pi rh$, remains:

$$F_0(r)=h\left(2\pi\gamma r-\pi g r^2\right).$$

Setting $F_0'=2\pi h(\gamma-gr)=0$ gives $r=\gamma/g$, and

$$F_0(\gamma/g)=h\left(\frac{2\pi\gamma^2}{g}-\frac{\pi\gamma^2}{g}\right)=\frac{\pi\gamma^2h}{g}.$$

As $g\to0$ this diverges, as it must at saturation. It is positive at every finite $g$, so for a hole with upright walls undersaturation alone never removes the barrier.

## 2. Adding the screw dislocation

Put a screw dislocation with Burgers length $b$ along the axis of a deep tube in an isotropic crystal of shear modulus $G$. Far from the crystal's ends the displacement is

$$u_z=\frac{b\theta}{2\pi},$$

which grows by $b$ in one circuit. The shear strain is $(1/r)\,\partial u_z/\partial\theta=b/(2\pi r)$, so

$$\sigma_{\theta z}=\frac{Gb}{2\pi r},\qquad w(r)=\frac{\sigma_{\theta z}^2}{2G}=\frac{Gb^2}{8\pi^2r^2},$$

where $w$ is the elastic energy density. A coaxial wall has a radial normal, and $\sigma_{rz}=G\,\partial u_z/\partial r=0$. The wall is therefore free of traction, and cutting the tube leaves the field outside it unchanged. The energy released is just the energy of the removed material. Widening from a reference radius $r_0$ to $r$ releases, per unit length,

$$\int_{r_0}^{r}\frac{Gb^2}{8\pi^2r'^2}\,2\pi r'\,dr'=\frac{Gb^2}{4\pi}\ln\frac{r}{r_0}.$$

The free energy per length of tube is then

$$f(r)=2\pi\gamma r-\pi gr^2-\frac{Gb^2}{4\pi}\ln\frac{r}{r_0}.$$

The choice of $r_0$ shifts $f$ by a constant and affects no barrier between two tube radii. With $A=Gb^2/(8\pi^2)$, so that $w=A/r^2$,

$$f'(r)=2\pi\left(\gamma-gr-\frac{A}{r}\right).$$

Dividing $f'=0$ by $2\pi r$ gives the balance at the wall:

$$g+\frac{A}{r^2}=\frac{\gamma}{r}.$$

Chemical drive and strain energy favour widening; the cost of the wall opposes it.

## 3. Where the barrier disappears

Multiplying the balance by $r^2$ gives $gr^2-\gamma r+A=0$, hence

$$r_\pm=\frac{\gamma\pm\sqrt{\gamma^2-4Ag}}{2g}.$$

For small positive $g$ there are two radii. Their product is $A/g$, so $r_-<\sqrt{A/g}<r_+$. Since

$$f''(r)=2\pi\left(-g+\frac{A}{r^2}\right),$$

$f''$ is positive at $r_-$ and negative at $r_+$. The smaller radius is a metastable hollow core; the larger is the top of the barrier to an open pit. They merge when $\gamma^2=4Ag$:

$$g^*=\frac{\gamma^2}{4A}=\frac{2\pi^2\gamma^2}{Gb^2},\qquad r^*=\frac{\gamma}{2g^*}=\frac{Gb^2}{4\pi^2\gamma}.$$

The Cabrera–Levine threshold is therefore

$$\boxed{\Delta\mu^*=\frac{2\pi^2\gamma^2\Omega}{Gb^2},\qquad S^*=\exp\left(-\frac{\Delta\mu^*}{k_BT}\right)}$$

and the critical undersaturation is $1-S^*$. For $g>g^*$ the quadratic has no real root and $f'<0$ at every radius. At $g=g^*$ the slope touches zero at $r^*$ without changing sign.

The scaling has a direct meaning. A larger $\gamma$ makes the wall dearer and also shrinks the radius at which strain can pay for it, hence $\gamma^2$. A larger $b$ strengthens the strain field and lowers the threshold as $1/b^2$. As $b\to0$ the threshold goes to infinity, in agreement with section 1.

## 4. The barrier below threshold

Set $x=g/g^*$, $s=\sqrt{1-x}$ and $\rho=r/r^*$. Since $g^*=\gamma/(2r^*)$ and $Gb^2/(4\pi)=\pi\gamma r^*$,

$$f=\pi\gamma r^*\left(2\rho-\frac{x\rho^2}{2}-\ln\rho\right)+\text{constant},\qquad \rho_\pm=\frac{1\pm s}{x}.$$

The differences needed are

$$\rho_+-\rho_-=\frac{2s}{x},\qquad \rho_+^2-\rho_-^2=\frac{2s}{x}\,\frac{2}{x}=\frac{4s}{x^2}.$$

The first two terms of $f$ contribute $4s/x-2s/x=2s/x$. For a slice of height $h$ the barrier is thus

$$\Delta F=\pi\gamma r^*h\left[\frac{2s}{x}-\ln\frac{1+s}{1-s}\right].$$

Near threshold, $x=1-s^2$ gives $2s/x=2s+2s^3+\dots$, while the logarithm is $2s+2s^3/3+\dots$. The linear terms cancel:

$$\Delta F\simeq\frac{4}{3}\pi\gamma r^*h\,(1-x)^{3/2}.$$

Near saturation the leading term is $2\pi\gamma r^*h/x=\pi\gamma^2h/g$, the result without strain. In the same limit $s=1-x/2+\dots$, so $r_-=r^*(1-s)/x\to r^*/2$: the continuum model has a hollow core even at saturation.

The height $h$ sets an energy scale and does not enter $g^*$. Using this expression for one slice at the mouth of a tube assumes that the slice has the bulk strain energy; section 7 examines that assumption.

## 5. Can another cross-section avoid the barrier?

Allow any smooth, simply connected cross-section, constant along the axis. Map the outside of the unit circle, in a complex variable $\zeta$, onto the outside of the hole:

$$z=c\left(\zeta+\sum_{k\ge1}a_k\zeta^{-k}\right),$$

with the origin chosen to remove a constant term. The length $c>0$ measures the hole's size; a round hole has $c=r$.

The displacement $u_z=(b/2\pi)\arg\zeta$ is harmonic, grows by $b$ per circuit and has zero normal derivative on $|\zeta|=1$, so it satisfies equilibrium and the free-wall condition. The integral of $|\nabla u_z|^2$ over area is unchanged by a conformal map. A distant circle $|z|=R$ corresponds to $|\zeta|\simeq R/c$, so the outside energy is

$$\frac G2\int_1^{R/c}\left(\frac{b}{2\pi|\zeta|}\right)^2 2\pi|\zeta|\,d|\zeta|=\frac{Gb^2}{4\pi}\ln\frac Rc .$$

At fixed large $R$, the elastic term depends on shape through $c$ alone.

On the wall $\zeta=e^{i\phi}$, and

$$\left|\frac{dz}{d\phi}\right|=c\left|1-\sum_k ka_ke^{-i(k+1)\phi}\right|.$$

The integral of a modulus is at least the modulus of the integral, and each oscillating term integrates to zero. Hence the perimeter satisfies $P\ge2\pi c$. The enclosed area is

$$\frac12\,\mathrm{Im}\int_0^{2\pi}\bar z\,\frac{dz}{d\phi}\,d\phi=\pi c^2\left(1-\sum_k k|a_k|^2\right)\le\pi c^2 .$$

At equal $c$ a round hole therefore has the lowest wall cost, the largest chemical gain and the same elastic energy. Along a continuous change of shape from the hollow core to a pit with $c>r_+$, the value $c=r_+$ must be crossed, and the energy there is at least that of the round hole. No straight hole of another section gives a lower barrier. Modulation along the axis lies outside this argument.

## 6. What happens inside the core

The logarithm cannot be continued to $r=0$, where it would give infinite energy. A simple smoothing replaces the released energy by

$$\frac{Gb^2}{8\pi}\ln\left(1+\frac{r^2}{r_0^2}\right),$$

with $r_0$ now a core radius. It tends to the previous logarithm for $r\gg r_0$, but slowly: it lowers the energy density by the fraction $r_0^2/(r^2+r_0^2)$ even well outside the core. The shift of the threshold and the limits on $r^*/r_0$ found below belong to this form; a density cut off sharply at $r_0<r^*/2$ leaves the threshold and the saturated core radius $r^*/2$ unchanged. Its derivative is $2\pi Ar/(r^2+r_0^2)$, so the balance, divided by $g^*$ and with $q=r_0/r^*$, becomes

$$x=\frac2\rho-\frac1{\rho^2+q^2}.$$

The outer barrier ends at the local maximum of the right side. For small $q$, $1/(\rho^2+q^2)\simeq1/\rho^2-q^2/\rho^4$. The unsmoothed maximum is at $\rho=1$, and a shift of its position changes its height only at higher order, so

$$x_c=1+q^2+\dots$$

Stationary points of the right side obey $(\rho^2+q^2)^2=\rho^3$. With $t=\rho/q$ this reads $(t^2+1)^2/t^3=1/q$. The left side is smallest when $4t^2=3(t^2+1)$, or $t^2=3$, where it equals $16/(3\sqrt3)\simeq3.08$. A metastable hollow core thus needs $r^*/r_0>3.08$ at some drive. For it to exist at saturation, $x=0$ must have real roots: $2\rho^2-\rho+2q^2=0$ requires $q<1/4$, or $r^*/r_0>4$.

There is also an inner barrier. At $r=0$ the smoothed release has zero slope while the wall costs $2\pi\gamma$ per unit radius, so $f'(0)=2\pi\gamma>0$ at any drive. In this core model, reaching $x_c$ removes the barrier that an existing hollow core faces, but not the barrier to hollowing out a filled core.

## 7. The end of the dislocation at the surface

The bulk stress $\sigma_{\theta z}$ would load the flat surface $z=0$. An added twist cancels it. With $z$ measured into the crystal and $D=\sqrt{r^2+z^2}$, take

$$u_\theta=\frac{b}{2\pi}\,\frac{D-z}{r}.$$

In units of $Gb/(2\pi)$ the stresses are

$$\sigma_{\theta z}=\frac1r+\frac{\partial}{\partial z}\frac{D-z}{r}=\frac{z}{rD},\qquad
\sigma_{r\theta}=\frac1D-\frac{2(D-z)}{r^2}.$$

The first vanishes at $z=0$. Equilibrium requires $r^{-2}\partial_r(r^2\sigma_{r\theta})+\partial_z\sigma_{\theta z}=0$. The first term is $r^{-2}\partial_r(r^2/D-2D+2z)=-r/D^3$, and the second is $(1/r)(1/D-z^2/D^3)=r/D^3$, so the sum is zero.

With $t=z/r$, the stored density relative to the bulk value at the same $r$ is

$$\frac{t^2}{1+t^2}+\left[\frac1{\sqrt{1+t^2}}-2\left(\sqrt{1+t^2}-t\right)\right]^2 .$$

It tends to one at large depth. It is also one at the surface, but there the energy belongs to $\sigma_{r\theta}$, which does load a cylindrical wall. Cutting a shallow pit therefore relaxes the material outside as well, and the stored energy of the removed material is not the full release. The free end also reduces the strain energy released when a hollow tube widens, by about as much as a length of order $r$ of the tube would release. The threshold of section 3 is therefore the limit for tubes much deeper than $r^*$; at a finite depth $L$ it is higher by a fraction of order $r^*/L$.

## 8. Numbers for a quartz seed in hot water

Before growth from hot solution, a quartz seed can be etched back by an undersaturated liquid. Consider a screw dislocation along its $c$ axis, with rough typical values $G=58$ GPa, $\gamma=0.35$ J/m², $b=5.4$ Å, $\Omega=38$ Å³ per SiO₂ and $T=573$ K. Dividing by 160.22 GPa per eV/Å³ and 16.022 J/m² per eV/Å² gives

$$g^*=\frac{2\pi^2(0.35/16.022)^2}{(58/160.22)(5.4)^2}=8.92\times10^{-4}\ \text{eV/Å}^3 .$$

As a test, the strain energy was obtained by numerically differentiating $u_z$, and the drive at which $f(r)$ loses its rising part was searched for. The search gave the same value to the digits shown.

Multiplication by $\Omega$ gives $\Delta\mu^*=0.034$ eV, or 3.3 kJ/mol. With $k_BT=0.0494$ eV the ratio is 0.687, so $S^*=e^{-0.687}=0.50$: the critical undersaturation is about 50%. The critical radius is 12.2 Å, or 1.22 nm.

For a slice of height $h=b$, $\pi\gamma r^*h=4.54$ eV. At half the critical drive, $s=0.707$ and

$$\Delta F=4.54\,(2.828-1.763)=4.83\ \text{eV}.$$

| $x$ | $r_-$ (Å) | $r_+$ (Å) | barrier (eV) | without strain (eV) |
|---|---|---|---|---|
| 0.25 | 6.6 | 91 | 19.5 | 36.3 |
| 0.50 | 7.2 | 42 | 4.83 | 18.1 |
| 0.75 | 8.2 | 24 | 1.06 | 12.1 |
| 0.90 | 9.3 | 18 | 0.22 | 10.1 |

The fourth column starts from the hollow core, the last from unstrained crystal without a hole. At $x=1$ the strained barrier is zero and the unstrained one is still 9.1 eV. An elliptical hole with axis ratio 1.22 and $c=r^*$ costs 0.045 eV more than the round one at this drive, which shows the shape result of section 5 at work.

Thermal motion can open pits before the barrier vanishes. If 25 $k_BT$ is chosen as the highest barrier crossed in the available time, the formula gives $x=0.73$ and $S=0.61$. This assumes a slice with bulk strain energy. At the mouth of an open tube, $\sigma_{\theta z}$ vanishes on the flat face and $\sigma_{r\theta}$ on the wall, so a slice there releases less strain energy and faces a higher barrier than the table gives, even at $x=1$. Solving the axisymmetric twist problem of section 7 for a tube widened only over its top slice of height $b$ puts that barrier near 3 eV at $x=0.73$ and near 1 eV, about 20 $k_BT$, at $x=1$. The value $S=0.61$ is therefore likely to be too high for opening at the mouth. A rate would also need an attempt frequency and the density of sites.

The core matters here. With the choice $r_0=b/2=2.7$ Å, $r^*/r_0=4.53$, above both limits of section 6 but not far above. The outer barrier now ends at $x_c=1.058$; the leading estimate $1+q^2$ gives 1.049. An inner barrier of 0.47 eV, or 9.4 $k_BT$, remains for the slice at that drive. The saturated core radius shrinks from $r^*/2=6.1$ Å to the larger root of the quadratic in section 6,

$$\frac{r^*}{4}\left(1+\sqrt{1-\frac{16}{4.53^2}}\right)\simeq4.5\ \text{Å},$$

so the core radius is much more sensitive to smoothing than the threshold is. Barriers close to the threshold are sensitive too: at $x=0.90$ smoothing raises the barrier from 0.22 to 0.39 eV. At saturation this hollow core is only metastable in the smoothed model: a slice of height $b$ lies 0.32 eV above the filled core, and a barrier of 0.18 eV, or 3.7 $k_BT$, keeps it from refilling. The choice of $r_0$ matters as well: $r_0=0.6b$ gives $r^*/r_0=3.8$ and no hollow core at saturation, and $r_0=b$ gives 2.3 and no hollow core at any drive. These statements hold for this smoothing function only: with the density $A/\sqrt{r^4+r_0^4}$ the threshold for $r_0=b/2$ is $x_c=1.001$ and a hollow core survives at saturation for $r_0=0.6b$, and with a sharp cutoff it survives even for $r_0=b$. That the core is already hollow is therefore an assumption here, not a result. The shear strain $b/(2\pi r)$ is 7% at $r^*$ and 14% at $r^*/2$, which strains linear elasticity as well.

For a real seed, a single $\gamma$ is also an insecure input: crystal faces differ in surface energy, and the solution changes it. Since $\Delta\mu^*\propto\gamma^2$, changing $\gamma$ by −20% or +20% with all else fixed moves $S^*$ to 0.64 or 0.37. Since $r^*\propto1/\gamma$, the +20% change also lowers $r^*/r_0$ to 3.8, below the limit of 4, and the smoothed model then has no hollow core at saturation. Quartz is also elastically anisotropic. With rough stiffnesses $c_{11},c_{12},c_{13},c_{14},c_{33},c_{44}=87,7,12,-18,106,58$ GPa, the standard angular integral for the line energy, used here without derivation, gives an effective modulus of 52 GPa. Put in place of $G$, it raises $\Delta\mu^*$ by about 11%. These stiffnesses and $G=58$ GPa are room-temperature values; at 573 K $c_{44}$ is roughly 7% lower, which alone moves $S^*$ from 0.50 to about 0.48 and the effective modulus to about 48 GPa. Near the surface, the stored energy density at $r^*$, averaged over the top 5.4 Å of a solid crystal, is 0.51 of the bulk value; it stays above 90% beyond a depth of 37 Å, about $3r^*$.

For the decision at the start, these numbers support a barrier-free treatment only for deep, already hollow cores in solutions with $S$ clearly below about 0.5, and a 20% uncertainty in $\gamma$ alone spreads that boundary from about 0.37 to 0.64. Smoothing the core and using the 52 GPa modulus together would lower the central value to about 0.44, and to about 0.40 with stiffnesses at 573 K; the part due to smoothing depends on the smoothing function chosen. For filled cores the smoothed-core model leaves a barrier, so the calculation should keep an activated rate for opening the core; with only 9.4 $k_BT$ per slice left near the threshold, that rate may be high. The barrier-free result refers to widening along the whole depth of the tube; if the tube opens layer by layer from its mouth, a barrier of order 1 eV per slice remains at $x=1$ and an activated rate is still needed there. Spiral retreat of the surface step has to be counted separately. For shallow first pits the full energy release was not computed here, so these numbers do not settle the choice. Most of the values are in the numerical output below.

## Values computed for the example and the checks

```
shear modulus G (rough): 58 GPa
surface energy gamma (rough): 0.35 J/m^2
Burgers length b (rough): 5.4 A
volume per SiO2 (rough): 38 A^3
temperature: 573 K
factor: 1 eV/A^3 = 160.22 GPa
factor: 1 eV/A^2 = 16.022 J/m^2
thermal energy kT: 0.04938 eV
critical drive per volume: 8.9236e-04 eV/A^3
same, numerical search: 8.9236e-04 eV/A^3
critical dmu: 0.03391 eV
critical dmu: 3.272 kJ/mol
critical dmu/kT: 0.6867
critical activity ratio S: 0.5032
critical undersaturation 1-S: 0.4968
critical radius: 12.240 A = 1.2240 nm
hollow-core radius at saturation: 6.120 A
slice height h=b: 5.4 A
barrier scale pi gamma r_crit h: 4.5362 eV
x=0.25: r-=6.56 A, r+=91.36 A
  barrier 19.4796 eV, no strain 36.289 eV
x=0.50: r-=7.17 A, r+=41.79 A
  barrier 4.8341 eV, no strain 18.145 eV
x=0.75: r-=8.16 A, r+=24.48 A
  barrier 1.0647 eV, no strain 12.096 eV
x=0.90: r-=9.30 A, r+=17.90 A
  barrier 0.2170 eV, no strain 10.080 eV
no-strain barrier at x=1: 9.072 eV
ellipse axis ratio: 1.222
ellipse excess energy at x=1: 0.0454 eV
thermal threshold (choice): 25 kT
x at thermal threshold: 0.7299
S at thermal threshold: 0.6058
gamma x 0.8: dmu 0.02170 eV, S 0.6443
gamma x 1.2: dmu 0.04883 eV, S 0.3720
core radius (choice b/2): 2.70 A
r_crit/core: 4.533, needed above 3.079
smoothed-core critical x: 1.0578
leading estimate 1+(core/r_crit)^2: 1.0487
inner core barrier left: 0.4664 eV
inner core barrier: 9.44 kT
rough c11,c12,c13: 87, 7, 12 GPa
rough c14,c33,c44: -18, 106, 58 GPa
anisotropic effective modulus: 52.04 GPa
dmu factor from anisotropy: 1.1145
top-slice stored energy / bulk at r_crit: 0.5142
depth for 90% of bulk density: 36.71 A
shear strain at r_crit: 0.0702
shear strain at saturated core: 0.1404
```
